# Why Dirac-Hartree-Fock escapes the Brown-Ravenhall disease: a program that tests the result

```python
"""
Why Dirac-Hartree-Fock (DHF) escapes the Brown-Ravenhall disease.

Result under test: the DHF orbital of a 1s^2 ion is a gap solution of its own
Fock operator F = h + 2J - K.  It lies in the electron branch of F, is a saddle
point of the energy, and is unchanged by the projector on that branch.
Unprojected configuration interaction (CI) mixes 1s^2 with pairs made of one
upper-continuum and one lower-continuum orbital; DHF and no-pair CI do not.

Symbols: Z nuclear charge, c speed of light, gamma = sqrt(1-(Z/c)^2),
P and Q large and small radial components (kappa = -1), s common scale factor
of all basis exponents.  Hartree atomic units, rest energy subtracted, so the
continua are e >= 0 and e <= -2c^2.  Two-electron states have J = 0, both
orbitals have kappa = -1, and the repulsion is then exactly 1/r_>.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import gamma as gamma_function, gammainc, gammaincc

Z = 80.0
c = 1.0 / constants.fine_structure
gam = np.sqrt(1.0 - (Z / c) ** 2)
hartree_kev = constants.value("Hartree energy in eV") / 1000.0
M = 13                                    # functions per radial component
exponents = Z * 1.45 ** (np.arange(M) - 4.0)

# ---- integrals over f_i = N_i r^gamma exp(-lambda_i r) at s = 1 ----
norms = (2 * exponents) ** (gam + 0.5) / np.sqrt(gamma_function(2 * gam + 1))
a = exponents[:, None] + exponents[None, :]
NN = norms[:, None] * norms[None, :]
S = NN * gamma_function(2 * gam + 1) / a ** (2 * gam + 1)
U = NN * gamma_function(2 * gam) / a ** (2 * gam)
D = (gam - 1) * U - S * exponents[None, :]        # <f_i| d/dr - 1/r |f_j>

log_r = np.linspace(np.log(1e-10), np.log(1.5), 1200)
r = np.exp(log_r)
step = log_r[1] - log_r[0]
ar = a[:, :, None] * r
functions = norms[:, None] * r ** gam * np.exp(-exponents[:, None] * r)
Y = S[:, :, None] * gammainc(2 * gam + 1, ar) / r \
    + U[:, :, None] * gammaincc(2 * gam, ar)      # potential of f_i f_j


def repulsion_matrix(orbitals, potentials):
    """(pq|rs) as a matrix, by quadrature of density times potential."""
    rho = orbitals[:, None, :] * orbitals[None, :, :] * r * step
    return rho.reshape(M * M, -1) @ potentials.reshape(M * M, -1).T


# exchange symmetry of the repulsion checks potential and quadrature
R = repulsion_matrix(functions, Y)
assert np.max(np.abs(R - R.T)) < 1e-9 * np.max(np.abs(R))

# ---- orthonormal basis; S does not depend on s ----
w, v = np.linalg.eigh(S)
X = v / np.sqrt(w)
Ux, Dx = X.T @ U @ X, X.T @ D @ X
Ux = 0.5 * (Ux + Ux.T)
A = np.block([[-Z * Ux, c * Dx.T], [c * Dx, -Z * Ux]])
B = np.diag(np.r_[np.zeros(M), np.ones(M)])
# orthonormal functions enter the quadrature directly: less cancellation
Yx = np.einsum("ijr,ip,jq->pqr", Y, X, X, optimize=True)
Yx = 0.5 * (Yx + Yx.transpose(1, 0, 2))
g = repulsion_matrix(X.T @ functions, Yx)
g = (0.5 * (g + g.T)).reshape(M, M, M, M)
n = 2 * M
G1 = np.zeros((n, n, n, n))
large, small = slice(0, M), slice(M, n)
for b1 in (large, small):
    for b2 in (large, small):
        G1[b1, b1, b2, b2] = g


def hamiltonian(s):
    """One-electron matrix and repulsion tensor for exponents scaled by s."""
    return s * A - 2 * c ** 2 * B, s * G1


def mean_field(G, phi):
    """2J - K of the closed shell phi^2."""
    half = G @ phi
    return 2 * (half @ phi) - np.einsum("prq,r->pq", half, phi)


def energy(h, G, phi):
    return 2 * phi @ h @ phi + phi @ ((G @ phi) @ phi) @ phi


def branches(F):
    """Eigenpairs with the electron branch first; also the lower count."""
    e, C = np.linalg.eigh(F)
    low = int(np.sum(e < -c ** 2))
    order = np.r_[np.arange(low, n), np.arange(low)]
    return e[order], C[:, order], low


def solve_dhf(h, G):
    e, C, low = branches(h)
    for _ in range(16):
        e, C, low = branches(h + mean_field(G, C[:, 0]))
        assert low == M
    return e, C, energy(h, G, C[:, 0])


def two_electron_matrix(h, G, C):
    """H in symmetric pair states of the orbitals C; state 0 is 1s^2."""
    m = C.shape[1]
    hm = C.T @ h @ C
    gm = np.einsum("pqrs,pi,qj,rk,sl->ijkl", G, C, C, C, C, optimize=True)
    one = np.eye(m)
    H = gm.transpose(0, 2, 1, 3).reshape(m * m, m * m) \
        + np.kron(hm, one) + np.kron(one, hm)
    i, j = np.triu_indices(m)
    chosen = H[i * m + j]
    H = chosen[:, i * m + j] + chosen[:, j * m + i]
    factor = np.where(i == j, np.sqrt(0.5), 1.0)
    H = H * factor[:, None] * factor[None, :]
    return 0.5 * (H + H.T)


# ---- basis check on the one-electron ion, no exponent equal to Z ----
h_test, _ = hamiltonian(1.2)
hydrogenic_error = branches(h_test)[0][0] - c ** 2 * (gam - 1)
assert abs(hydrogenic_error) < 5e-3, hydrogenic_error

# ---- DHF at s = 1 ----
h, G = hamiltonian(1.0)
e, C, E_dhf = solve_dhf(h, G)
phi = C[:, 0]
repulsion = phi @ ((G @ phi) @ phi) @ phi
small_weight = phi[M:] @ phi[M:]
assert e[M:].max() < -2 * c ** 2 < e[0] < 0

# ---- same orbital energy from the radial equation and its boundaries ----
p, q = X @ phi[:M], X @ phi[M:]
J_r = np.einsum("ij,ijr->r", np.outer(p, p) + np.outer(q, q), Y)
J_spline = CubicSpline(log_r, J_r)


def mismatch(eps):
    """Normalized Wronskian of regular and decaying solutions at r = 1/Z."""
    def rhs(t, y):
        x = np.exp(t)
        k = (eps + Z / x - J_spline(t)) / c
        return [y[0] + x * (k + 2 * c) * y[1], -y[1] - x * k * y[0]]
    decay = np.sqrt(-eps * (2 * c ** 2 + eps)) / c
    ends = []
    for start, ratio in ((1e-8, (gam - 1) * c / Z),
                         (0.45, -decay * c / (2 * c ** 2 + eps))):
        sol = solve_ivp(rhs, (np.log(start), np.log(1 / Z)), [1.0, ratio],
                        method="DOP853", rtol=1e-10, atol=1e-30)
        assert sol.success
        ends.append(sol.y[:, -1] / np.linalg.norm(sol.y[:, -1]))
    return ends[0][0] * ends[1][1] - ends[0][1] * ends[1][0]


e_radial = brentq(mismatch, 1.01 * e[0], 0.99 * e[0], xtol=1e-7)
assert abs(e_radial - e[0]) < 2e-3, e_radial - e[0]
# no further bound level between the lower continuum and the 1s level
gap_signs = [np.sign(mismatch(x))
             for x in np.linspace(-1.98 * c ** 2, 1.02 * e[0], 10)]
assert len(set(gap_signs)) == 1, gap_signs

# ---- saddle point: curvature formula against finite differences ----
W = mean_field(G, phi)
F_mo = C.T @ (h + W) @ C
J_mo = C.T @ (G @ phi @ phi) @ C
K_mo = 2 * J_mo - C.T @ W @ C
hessian = 4 * (F_mo - e[0] * np.eye(n)) - 4 * J_mo + 12 * K_mo
theta = 1e-3
top_lower = M + int(np.argmax(e[M:]))
for k in (1, top_lower):
    plus, minus = [energy(h, G, np.cos(t) * phi + np.sin(t) * C[:, k])
                   for t in (theta, -theta)]
    numeric = (plus + minus - 2 * E_dhf) / theta ** 2
    assert abs(numeric / hessian[k, k] - 1) < 1e-4, (numeric, hessian[k, k])
curv_up = np.linalg.eigvalsh(hessian[1:M, 1:M]).min()
curv_down = np.linalg.eigvalsh(hessian[M:, M:]).max()
assert curv_up > 0 > curv_down


# ---- Hartree-Fock inside a fixed projected space ----
def projected_hf(x):
    """Lowest closed-shell energy in the electron branch of h + x(2J-K)."""
    P = branches(h + x * W)[1][:, :M]
    orbital = P @ np.linalg.eigh(P.T @ h @ P)[1][:, 0]
    for _ in range(25):
        F = P.T @ (h + mean_field(G, orbital)) @ P
        orbital = P @ np.linalg.eigh(F)[1][:, 0]
    return energy(h, G, orbital)


own_difference = projected_hf(1.0) - E_dhf
assert abs(own_difference) < 1e-7, own_difference
W_low = C[:, M:].T @ W @ phi
loss_unit = 2 * np.sum(W_low ** 2 / (e[0] - e[M:]))
losses = {x: E_dhf - projected_hf(x) for x in (0.0, 0.5, 1.5, 2.0)}
for x, loss in losses.items():
    assert loss > 0
    assert abs(loss / (loss_unit * (1 - x) ** 2) - 1) < 0.05, (x, loss)

# ---- couplings of the DHF determinant in the full two-electron space ----
H = two_electron_matrix(h, G, C)
rows, cols = np.triu_indices(n)
mixed = ((rows >= M).astype(int) + (cols >= M)) == 1
mixed_doubles = mixed & (rows > 0)
single_coupling = np.max(np.abs(H[0, 1:n]))
mixed_coupling = np.max(np.abs(H[0, mixed_doubles]))
assert single_coupling < 1e-6 and mixed_coupling > 1e-2
pair_sums = e[rows] + e[cols] - 2 * e[0]
below = int(np.sum(pair_sums[mixed_doubles] < 0))
above = int(np.sum(pair_sums[mixed_doubles] > 0))
assert below > 0 and above > 0
pp_doubles = (rows > 0) & (cols < M)
pp_gap = pair_sums[pp_doubles].min()
assert pp_gap > 0


# ---- move the pseudo-continua by scaling the exponents ----
def unprojected(s):
    hs, Gs = hamiltonian(s)
    es, Cs, Es = solve_dhf(hs, Gs)
    Hs = two_electron_matrix(hs, Gs, Cs)
    levels, vectors = np.linalg.eigh(Hs)
    return es, Es, Hs, levels, vectors[0] ** 2, (hs, Gs, Cs)


def no_pair(hs, Gs, Cs):
    levels, vectors = np.linalg.eigh(two_electron_matrix(hs, Gs, Cs[:, :M]))
    return levels[0], vectors[0, 0] ** 2


scales = np.linspace(0.85, 1.2, 24)
dhf_scan, np_scan, index_scan, weight_scan = [], [], [], []
for s in scales:
    _, Es, _, _, weights, data = unprojected(s)
    dhf_scan.append(Es)
    np_scan.append(no_pair(*data)[0])
    index_scan.append(int(np.argmax(weights)))
    weight_scan.append(weights.max())
dhf_spread, np_spread = np.ptp(dhf_scan), np.ptp(np_scan)
assert dhf_spread < 0.02 and np_spread < 0.02, (dhf_spread, np_spread)

# the rank of the level carrying 1s^2 jumps where a mixed pair crosses it
jumps = [i for i in range(len(scales) - 1)
         if index_scan[i] != index_scan[i + 1]]
assert jumps
i = min(jumps, key=lambda k: min(weight_scan[k], weight_scan[k + 1]))
lo, hi, lo_index = scales[i], scales[i + 1], index_scan[i]
for _ in range(36):
    s_cross = 0.5 * (lo + hi)
    if int(np.argmax(unprojected(s_cross)[4])) == lo_index:
        lo = s_cross
    else:
        hi = s_cross
es, E_cross, Hs, levels, weights, data = unprojected(s_cross)
first, second = np.argsort(weights)[::-1][:2]
splitting = abs(levels[first] - levels[second])
top_two = (weights[first], weights[second])
assert abs(top_two[0] - top_two[1]) < 0.02, top_two
assert sum(top_two) > 0.99, top_two

# partner level found without 1s^2, and its direct coupling to 1s^2
mu, chi = np.linalg.eigh(Hs[1:, 1:])
partner = np.argmin(np.abs(mu - 0.5 * (levels[first] + levels[second])))
coupling = abs(Hs[0, 1:] @ chi[:, partner])
partner_mixed = np.sum(chi[mixed[1:], partner] ** 2)
dominant = 1 + int(np.argmax(chi[:, partner] ** 2))
assert abs(splitting / (2 * coupling) - 1) < 0.05, (splitting, coupling)
assert partner_mixed > 0.99, partner_mixed
E_np, weight_np = no_pair(*data)
assert weight_np > 0.999 and E_np < E_cross

print(f"nuclear charge Z: {Z:.0f}")
print(f"speed of light c: {c:.6f} a.u.")
print(f"gamma: {gam:.6f}")
print(f"functions per radial component: {M}")
print(f"smallest, largest exponent: {exponents[0]:.2f}, "
      f"{exponents[-1]:.1f} 1/bohr")
print(f"lower continuum edge -2c^2: {-2 * c**2:.2f} hartree")
print(f"one-electron 1s basis error, s=1.2: {hydrogenic_error:.1e} hartree")
print("-- DHF at s = 1 --")
print(f"total energy: {E_dhf:.4f} hartree")
print(f"total energy: {E_dhf * hartree_kev:.4f} keV")
print(f"1s orbital energy, basis: {e[0]:.4f} hartree")
print(f"1s orbital energy, radial equation: {e_radial:.4f} hartree")
print(f"1s-1s repulsion: {repulsion:.4f} hartree")
print(f"small-component weight: {small_weight:.5f}")
print(f"highest lower-branch level, this basis: {e[M:].max():.2f} hartree")
print(f"lowest partner energy 2e1+2c^2: {2*e[0] + 2*c**2:.2f} hartree")
print("-- saddle point --")
print(f"least curvature, electron branch: {curv_up:.1f} hartree")
print(f"greatest curvature, lower branch, this basis: {curv_down:.1f} hartree")
print("-- projected Hartree-Fock --")
print(f"own projector minus DHF: {own_difference:.1e} hartree")
for x, loss in losses.items():
    print(f"energy below DHF, x={x:.1f}: {loss * 1e3:.5f} millihartree")
print(f"leading-order loss, x=0: {loss_unit * 1e3:.5f} millihartree")
print("-- couplings of 1s^2 at s = 1 --")
print(f"largest to single excitations: {single_coupling:.1e} hartree")
print(f"largest to mixed doubles, this basis: {mixed_coupling:.4f} hartree")
print(f"mixed doubles below, above 1s^2: {below}, {above}")
print(f"least electron-branch double gap: {pp_gap:.2f} hartree")
print("-- scan of the exponent scale --")
print(f"scale range: {scales[0]:.2f} to {scales[-1]:.2f}")
print(f"DHF energy spread: {dhf_spread:.1e} hartree")
print(f"no-pair CI energy spread: {np_spread:.1e} hartree")
print(f"rank jumps seen in unprojected CI: {len(jumps)}")
print(f"largest 1s^2 weight in scan: {max(weight_scan):.6f}")
print("-- level crossing --")
print(f"scale at crossing: {s_cross:.8f}")
print(f"two largest 1s^2 weights: {weights[first]:.4f}, "
      f"{weights[second]:.4f}")
print(f"splitting of the two levels: {splitting:.6f} hartree")
print(f"twice the direct coupling: {2 * coupling:.6f} hartree")
print(f"mixed-pair share of partner: {partner_mixed:.6f}")
print(f"main partner pair, upper: {es[rows[dominant]]:.1f} hartree")
print(f"main partner pair, lower: {es[cols[dominant]]:.1f} hartree")
print(f"twice the 1s orbital energy: {2 * es[0]:.1f} hartree")
print(f"DHF energy there: {E_cross:.4f} hartree")
print(f"no-pair CI minus DHF there: {E_np - E_cross:.5f} hartree")
print(f"1s^2 weight in no-pair CI: {weight_np:.6f}")
print("all assertions hold")
```

It prints:

```
nuclear charge Z: 80
speed of light c: 137.035999 a.u.
gamma: 0.811906
functions per radial component: 13
smallest, largest exponent: 18.10, 1563.3 1/bohr
lower continuum edge -2c^2: -37557.73 hartree
one-electron 1s basis error, s=1.2: 6.5e-05 hartree
-- DHF at s = 1 --
total energy: -7006.4467 hartree
total energy: -190.6551 keV
1s orbital energy, basis: -3474.3336 hartree
1s orbital energy, radial equation: -3474.3336 hartree
1s-1s repulsion: 57.7795 hartree
small-component weight: 0.09328
highest lower-branch level, this basis: -37973.46 hartree
lowest partner energy 2e1+2c^2: 30609.06 hartree
-- saddle point --
least curvature, electron branch: 10378.6 hartree
greatest curvature, lower branch, this basis: -138013.7 hartree
-- projected Hartree-Fock --
own projector minus DHF: 9.1e-13 hartree
energy below DHF, x=0.0: 1.34277 millihartree
energy below DHF, x=0.5: 0.33613 millihartree
energy below DHF, x=1.5: 0.33702 millihartree
energy below DHF, x=2.0: 1.34983 millihartree
leading-order loss, x=0: 1.34486 millihartree
-- couplings of 1s^2 at s = 1 --
largest to single excitations: 1.3e-11 hartree
largest to mixed doubles, this basis: 3.2515 hartree
mixed doubles below, above 1s^2: 121, 35
least electron-branch double gap: 5214.06 hartree
-- scan of the exponent scale --
scale range: 0.85 to 1.20
DHF energy spread: 1.3e-04 hartree
no-pair CI energy spread: 1.3e-04 hartree
rank jumps seen in unprojected CI: 5
largest 1s^2 weight in scan: 0.999998
-- level crossing --
scale at crossing: 1.14197395
two largest 1s^2 weights: 0.5000, 0.5000
splitting of the two levels: 0.480535 hartree
twice the direct coupling: 0.480535 hartree
mixed-pair share of partner: 1.000000
main partner pair, upper: 93168.8 hartree
main partner pair, lower: -100002.8 hartree
twice the 1s orbital energy: -6948.7 hartree
DHF energy there: -7006.4466 hartree
no-pair CI minus DHF there: -0.02190 hartree
1s^2 weight in no-pair CI: 0.999998
all assertions hold
```
